# Does velocity overshoot beyond the barrier raise the ballistic current?: test program

```python
"""Ballistic current over a barrier does not depend on the fall beyond its top.
Claim: J = q (N/2) vT (exp(etaS) - exp(etaD)) at every position, while density
n and mean velocity J/(q n) change inversely with the local fall U(x).
N = m kT/(pi hbar^2), vT = sqrt(2 kT/(pi m)); etaS, etaD are the source and drain
Fermi levels measured from the barrier top, divided by kT.
Internal units: eV, nm, fs. One parabolic subband, spin 2, unless stated."""
import numpy as np
from scipy import constants as c
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.special import erf, erfcx

rng = np.random.default_rng(7)
temperature, mass_ratio, gap = 300.0, 0.20, 2.8
mobility, thickness, gate_cap = 150.0, 3.0, 2.0e-6  # cm2/Vs, nm, F/cm2
mu_source, bias = -0.10, 0.50                       # eV from barrier top, V
source_fall, source_scale = 0.20, 10.0              # eV, nm
total_fall = source_fall + bias
scales = {"gentle": 36.0, "steep": 18.0}            # nm
kT = c.k * temperature / c.e
hbar = c.hbar / c.e * 1e15
mass = mass_ratio * c.m_e / c.e * 1e12              # eV fs^2/nm^2
N = mass * kT / (np.pi * hbar**2)
vT = np.sqrt(2 * kT / (np.pi * mass))
to_current = c.e * 1e24                             # 1/(nm fs) to uA/um
nodes, weights = np.polynomial.legendre.leggauss(180)
nodes, weights = (nodes + 1) / 2, weights / 2


def fall(x, scale):
    return total_fall * (1 - np.exp(-(x / scale)**2))


def local_state(drop, vd=bias, mu=mu_source, alpha=0.0, fermi=False):
    """Density and particle flux by integration over local momentum space."""
    def gamma(e):
        return e * (1 + alpha * e)
    cut = 40 * kT
    ky_max = np.sqrt(2 * mass * gamma(cut)) / hbar
    ky = ky_max * nodes[:, None]
    gy = (hbar * ky)**2 / (2 * mass)
    ey = 2 * gy / (1 + np.sqrt(1 + 4 * alpha * gy))
    k_turn = np.sqrt(2 * mass * np.maximum(gamma(drop + ey) - gy, 0)) / hbar
    k_max = np.sqrt(2 * mass * gamma(drop + cut)) / hbar
    density = flux = 0.0
    for low, high, level in ((-k_max, 0.0, mu - vd), (0.0, k_turn, mu - vd),
                             (k_turn, k_max, mu)):
        kx = low + (high - low) * nodes[None, :]
        g = hbar**2 * (kx**2 + ky**2) / (2 * mass)
        e = 2 * g / (1 + np.sqrt(1 + 4 * alpha * g))
        z = (e - drop - level) / kT
        occ = 1 / (np.exp(z) + 1) if fermi else np.exp(-z)
        velocity = hbar * kx / (mass * (1 + 2 * alpha * e))
        w = 2 * ky_max * weights[:, None] * weights[None, :] * (high - low)
        w = w * 2 / (2 * np.pi)**2
        density += np.sum(w * occ)
        flux += np.sum(w * occ * velocity)
    return density, flux


# Closed forms against momentum-space integrals, at low and high drain bias
for vd in (0.05, 0.5):
    es, ed = np.exp(mu_source / kT), np.exp((mu_source - vd) / kT)
    for drop in (0.0, 0.01, 0.05, 0.12, 0.20):
        u = drop / kT
        n_formula = N / 2 * (es * erfcx(np.sqrt(u))
                             + ed * np.exp(u) * (1 + erf(np.sqrt(u))))
        n_num, f_num = local_state(drop, vd)
        assert abs(n_num / n_formula - 1) < 1e-6
        assert abs(f_num / (N / 2 * vT * (es - ed)) - 1) < 1e-6
n_far, f_far = local_state(0.4, vd=1.5)
fast_limit = np.sqrt(2 * 0.4 / mass)
assert abs(f_far / n_far / (fast_limit * (1 + kT / 0.8)) - 1) < 0.01


def fly(edge, count, dt, tau=None, x_end=45.0, slab=(9.0, 11.0)):
    """Newtonian flights from the top: fraction passed, mean time in slab."""
    grid = np.linspace(0, x_end + 1, 4601)
    accel = -np.gradient(edge(grid), grid, edge_order=2) / mass
    # speeds of a thermal flux, spread evenly over its cumulative distribution
    v = np.sqrt(-2 * kT / mass * np.log((np.arange(count) + 0.5) / count))
    x = np.zeros(count)
    a = np.interp(x, grid, accel)
    passed, slab_time = 0, 0.0
    for _ in range(30000):
        v = v + 0.5 * dt * a
        x = x + dt * v
        a = np.interp(x, grid, accel)
        v = v + 0.5 * dt * a
        if tau is not None:
            hit = rng.random(x.size) < dt / tau
            v[hit] = rng.normal(0, np.sqrt(kT / mass), hit.sum())
        slab_time += dt * np.count_nonzero((x > slab[0]) & (x < slab[1]))
        passed += np.count_nonzero(x >= x_end)
        keep = (x >= 0) & (x < x_end)
        x, v, a = x[keep], v[keep], a[keep]
        if x.size == 0:
            break
    return passed / count, slab_time / count


# Residence times give the density without use of momentum-space occupation
slab_times, slab_ratio = {}, {}
xs = np.linspace(9, 11, 201)
for name, scale in scales.items():
    fraction, slab_times[name] = fly(lambda x: -fall(x, scale), 4000, 0.05)
    assert fraction == 1.0
    slab_ratio[name] = vT * slab_times[name] / 2.0
    expected = simpson(erfcx(np.sqrt(fall(xs, scale) / kT)), x=xs) / 2.0
    assert abs(slab_ratio[name] / expected - 1) < 0.01

# A second, higher maximum breaks the condition and turns electrons back
x_bump = np.linspace(5, 25, 20001)


def bumped(x, height):
    return -fall(x, scales["steep"]) + height * np.exp(-((x - 15) / 3)**2)


excess = 0.010
height = brentq(lambda h: bumped(x_bump, h).max() - excess, 0.3, 0.5)
bump_pass, _ = fly(lambda x: bumped(x, height), 4000, 0.05)
assert abs(bump_pass - np.exp(-excess / kT)) < 0.005

# Lowering the barrier itself by the same energy
lowered = local_state(0.0, mu=mu_source + excess)[1] / local_state(0.0)[1]
assert abs(lowered / np.exp(excess / kT) - 1) < 1e-6

# Collisions: the relaxation time must reproduce the chosen mobility
tau = mobility * 0.1 * mass
times = rng.exponential(tau, 1000000)
starts = rng.normal(0, np.sqrt(kT / mass), times.size)
field = 0.02
drift = np.sum(starts * times + field / mass * times**2 / 2) / times.sum()
assert abs(drift / (mobility * 0.1 * field) - 1) < 0.01
scattered = {name: fly(lambda x: -fall(x, s), 10000, 0.1, tau)[0]
             for name, s in scales.items()}
assert scattered["gentle"] + 0.03 < scattered["steep"] < 1


def transmission(x, edge, energy):
    """Numerov solution from an outgoing wave; returns T and R."""
    h = x[1] - x[0]
    w = 1 + h**2 / 12 * 2 * mass / hbar**2 * (energy[None, :] - edge[:, None])
    k_left = np.sqrt(2 * mass * (energy - edge[0])) / hbar
    k_right = np.sqrt(2 * mass * (energy - edge[-1])) / hbar
    after = np.ones(energy.size, complex)
    here = np.exp(-1j * k_right * h)
    for j in range(x.size - 2, 0, -1):
        before = ((12 - 10 * w[j]) * here - w[j + 1] * after) / w[j - 1]
        after, here = here, before
    incoming = (after - here * np.exp(-1j * k_left * h))
    incoming = incoming / (2j * np.sin(k_left * h))
    reflected = here - incoming
    return (k_right / k_left / np.abs(incoming)**2,
            np.abs(reflected / incoming)**2)


# Wave solver against the known transmission of a sech^2 barrier
e_test = np.linspace(0.02, 0.3, 15)
x_test = np.linspace(-40, 40, 1601)
t_num, _ = transmission(x_test, 0.1 / np.cosh(x_test / 2)**2, e_test)
s2 = np.sinh(np.pi * 2 * np.sqrt(2 * mass * e_test) / hbar)**2
root = np.sqrt(8 * mass * 0.1 * 4 / hbar**2 - 1)
assert np.max(np.abs(t_num - s2 / (s2 + np.cosh(np.pi / 2 * root)**2))) < 1e-4

quantum = {}
x_wave = np.linspace(-40, 144, 3681)
e_wave = np.linspace(-0.19, 0.5, 691)
for name, scale in scales.items():
    left = -source_fall * (1 - np.exp(-(x_wave / source_scale)**2))
    edge = np.where(x_wave < 0, left, -fall(x_wave, scale))
    t_wave, r_wave = transmission(x_wave, edge, e_wave)
    assert np.max(np.abs(t_wave + r_wave - 1)) < 1e-4
    quantum[name] = simpson(t_wave * np.exp(-e_wave / kT), x=e_wave) / kT
assert quantum["steep"] > quantum["gentle"]

# Fermi statistics and a nonparabolic band keep the flux independent of U
top_n, top_f = local_state(0.0)
fermi_top = local_state(0.0, fermi=True)
drain_n, drain_f = local_state(total_fall, fermi=True)
assert abs(drain_f / fermi_top[1] - 1) < 1e-5
alpha = (1 - mass_ratio)**2 / gap
drop10 = fall(10.0, scales["steep"])
np_top = local_state(0.0, alpha=alpha)
np_10 = local_state(drop10, alpha=alpha)
assert abs(np_10[1] / np_top[1] - 1) < 1e-6
par_10 = local_state(drop10)
np_speed = (np_10[1] / np_10[0]) / (par_10[1] / par_10[0])

# Ceiling on barrier shift by the changed source-injected charge
xs = np.linspace(0, 45, 4501)
profiles = [N / 2 * np.exp(mu_source / kT) * erfcx(np.sqrt(fall(xs, s) / kT))
            for s in scales.values()]
delta_n = np.max(np.abs(profiles[0] - profiles[1])) * 1e14
shift = c.e * delta_n / gate_cap
spacing = 3 * (np.pi * hbar / thickness)**2 / (2 * mass)

print(f"Temperature {temperature:.0f} K, kT {kT*1e3:.2f} meV")
print(f"Rough In2O3 mass {mass_ratio:.2f} m0, gap {gap:.1f} eV")
print(f"Rough mobility {mobility:.0f} cm2/Vs, film {thickness:.0f} nm")
print(f"Source Fermi level from barrier top {mu_source:.2f} eV")
print(f"Drain bias {bias:.2f} V, source edge {-source_fall:.2f} eV")
print(f"Total fall top to drain {total_fall:.2f} eV")
print(f"Source-side length scale {source_scale:.0f} nm")
print(f"Fall scales: gentle {scales['gentle']:.0f}, "
      f"steep {scales['steep']:.0f} nm")
print(f"N = {N*1e14:.3e} cm^-2")
print(f"Injection velocity vT = {vT*10:.3f} x 1e7 cm/s")
print("Profile, x (nm), U (eV), n (1e10 cm^-2), v (1e7 cm/s), J (uA/um)")
table = {}
for name, scale in scales.items():
    for x in (0.0, 5.0, 10.0, 15.0):
        drop = fall(x, scale)
        n, f = local_state(drop)
        table[name, x] = (n, f / n)
        print(f"{name:6s} {x:4.0f} {drop:.4f} {n*1e4:.4f} "
              f"{f/n*10:.3f} {f*to_current:.4f}")
g10, s10 = table["gentle", 10.0], table["steep", 10.0]
print(f"At 10 nm steep/gentle velocity ratio {s10[1]/g10[1]:.4f}")
print(f"At 10 nm steep/gentle density ratio {s10[0]/g10[0]:.4f}")
print(f"Product of the two ratios {s10[0]*s10[1]/g10[0]/g10[1]:.6f}")
print(f"sqrt(2U/m), steep at 10 nm {np.sqrt(2*drop10/mass)*10:.3f} x 1e7 cm/s")
for name in scales:
    print(f"Mean time in 9-11 nm slab, {name}: {slab_times[name]:.3f} fs")
    print(f"Slab density / top density, {name}: {slab_ratio[name]:.4f}")
print(f"Drain (Fermi): n {drain_n*1e14:.3e} cm^-2")
print(f"Drain (Fermi): v {drain_f/drain_n*1e8:.3e} cm/s")
print(f"Current (Fermi): top {fermi_top[1]*to_current:.4f}, "
      f"drain {drain_f*to_current:.4f} uA/um")
print(f"Barrier lowered {excess*1e3:.0f} meV: current factor {lowered:.4f}")
print(f"Second maximum {excess*1e3:.0f} meV higher: passed {bump_pass:.4f}")
print(f"Relaxation time {tau:.2f} fs")
for name in scales:
    print(f"With collisions, J / ballistic J, {name}: {scattered[name]:.3f}")
print(f"With collisions, steep/gentle current "
      f"{scattered['steep']/scattered['gentle']:.2f}")
for name in scales:
    print(f"Quantum J / classical J, {name}: {quantum[name]:.4f}")
print(f"Fermi J / Maxwell J {fermi_top[1]/top_f:.4f}")
print(f"Nonparabolicity {alpha:.3f} 1/eV")
print(f"Nonparabolic/parabolic velocity, steep 10 nm {np_speed:.4f}")
print(f"Nonparabolic/parabolic current {np_top[1]/top_f:.4f}")
print(f"Gate capacitance {gate_cap*1e6:.1f} uF/cm2")
print(f"Largest source-charge change {delta_n:.3e} cm^-2")
print(f"Barrier shift ceiling {shift*1e3:.3f} meV, "
      f"current change {100*np.expm1(shift/kT):.2f} %")
print(f"Subband spacing, hard-wall estimate {spacing:.3f} eV")
for name, scale in scales.items():
    peak = np.max(np.gradient(fall(xs, scale), xs)) * 10
    print(f"Peak field, {name}: {peak:.3f} MV/cm")
print(f"Total fall / gap {total_fall/gap:.3f}")
print("verified")
```

Running it gives:

```
Temperature 300 K, kT 25.85 meV
Rough In2O3 mass 0.20 m0, gap 2.8 eV
Rough mobility 150 cm2/Vs, film 3 nm
Source Fermi level from barrier top -0.10 eV
Drain bias 0.50 V, source edge -0.20 eV
Total fall top to drain 0.70 eV
Source-side length scale 10 nm
Fall scales: gentle 36, steep 18 nm
N = 2.160e+12 cm^-2
Injection velocity vT = 1.203 x 1e7 cm/s
Profile, x (nm), U (eV), n (1e10 cm^-2), v (1e7 cm/s), J (uA/um)
gentle    0 0.0000 2.2567 1.203 4.3497
gentle    5 0.0134 1.1700 2.320 4.3497
gentle   10 0.0520 0.7572 3.585 4.3497
gentle   15 0.1116 0.5582 4.863 4.3497
steep     0 0.0000 2.2567 1.203 4.3497
steep     5 0.0520 0.7572 3.585 4.3497
steep    10 0.1859 0.4470 6.073 4.3497
steep    15 0.3505 0.3481 7.799 4.3497
At 10 nm steep/gentle velocity ratio 1.6938
At 10 nm steep/gentle density ratio 0.5904
Product of the two ratios 1.000000
sqrt(2U/m), steep at 10 nm 5.718 x 1e7 cm/s
Mean time in 9-11 nm slab, gentle: 5.588 fs
Slab density / top density, gentle: 0.3361
Mean time in 9-11 nm slab, steep: 3.301 fs
Slab density / top density, steep: 0.1986
Drain (Fermi): n 8.402e+12 cm^-2
Drain (Fermi): v 3.208e+04 cm/s
Current (Fermi): top 4.3179, drain 4.3179 uA/um
Barrier lowered 10 meV: current factor 1.4723
Second maximum 10 meV higher: passed 0.6793
Relaxation time 17.06 fs
With collisions, J / ballistic J, gentle: 0.557
With collisions, J / ballistic J, steep: 0.737
With collisions, steep/gentle current 1.32
Quantum J / classical J, gentle: 1.0391
Quantum J / classical J, steep: 1.1114
Fermi J / Maxwell J 0.9927
Nonparabolicity 0.229 1/eV
Nonparabolic/parabolic velocity, steep 10 nm 0.9316
Nonparabolic/parabolic current 1.0044
Gate capacitance 2.0 uF/cm2
Largest source-charge change 4.219e+09 cm^-2
Barrier shift ceiling 0.338 meV, current change 1.32 %
Subband spacing, hard-wall estimate 0.627 eV
Peak field, gentle: 0.167 MV/cm
Peak field, steep: 0.334 MV/cm
Total fall / gap 0.250
verified
```
